# Unit slope of the O to CO exchange boundary on RuO2(110): verification in Python

```python
# RESULT UNDER TEST: on RuO2(110), in equilibrium with O2 and CO that do not
# react with each other, the line on which n adsorbed O are replaced by n CO is
#     mu_CO = mu_O + D      (unit slope at fixed temperature).
# mu_O : chemical potential per O atom, from half an O2 molecule (eV)
# mu_CO: chemical potential per CO, from a CO molecule (eV)
# D    : binding energy of CO minus that of O on the exchanged site (eV)
# A termination is a pair (bridge occupant, cus occupant): 'O', 'CO' or 'V'.
# All material parameters are rough round values, not computed or measured data.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

eV, torr, amu = sc.e, sc.torr, sc.atomic_mass
T = 500.0
kT = sc.k * T / eV
area = 0.64 * 0.31                      # nm^2 per surface cell
bind = [{'O': -2.4, 'CO': -1.6, 'V': 0.0},   # bridge site
        {'O': -1.0, 'CO': -1.3, 'V': 0.0}]   # cus site
g_bulk = -3.2                           # eV per RuO2, from Ru metal and O2
gamma_stoich = 7.0                      # eV/nm^2, bridge O and empty cus
phases = list(itertools.product(['O', 'CO', 'V'], repeat=2))


def gamma(phase, mu_o, mu_co, n_ru=6):
    """Surface free energy from total slab energy and all atom counts."""
    n_o = 2 * n_ru - 1 + phase.count('O')
    n_co = phase.count('CO')
    slab = (n_ru * g_bulk + area * gamma_stoich - bind[0]['O']
            + bind[0][phase[0]] + bind[1][phase[1]])
    mu_ru = g_bulk - 2 * mu_o
    return (slab - n_ru * mu_ru - n_o * mu_o - n_co * mu_co) / area


def lowest(mu_o, mu_co):
    return min(phases, key=lambda ph: gamma(ph, mu_o, mu_co))


def edge(mu_o, site):
    """Smallest mu_CO at which CO occupies the site in the lowest phase."""
    lo, hi = -5.0, 3.0
    assert lowest(mu_o, lo)[site] != 'CO' and lowest(mu_o, hi)[site] == 'CO'
    for _ in range(50):
        mid = 0.5 * (lo + hi)
        if lowest(mu_o, mid)[site] == 'CO':
            hi = mid
        else:
            lo = mid
    return 0.5 * (lo + hi)


# --- phase diagram by minimization -----------------------------------------
D_cus = bind[1]['CO'] - bind[1]['O']
D_br = bind[0]['CO'] - bind[0]['O']
for m in (-0.9, -0.6, -0.3):
    assert abs(edge(m, 1) - (m + D_cus)) < 1e-9
    assert abs(edge(m, 0) - (m + D_br)) < 1e-9
    assert lowest(m, m + D_cus - 0.01) == ('O', 'O')
    assert lowest(m, m + D_cus + 0.01) == ('O', 'CO')
    assert lowest(m, m + 0.5 * (D_cus + D_br)) == ('O', 'CO')
slope_cus = (edge(-0.3, 1) - edge(-0.9, 1)) / 0.6
slope_br = (edge(-0.3, 0) - edge(-0.9, 0)) / 0.6
slope_empty = (edge(-1.2, 1) - edge(-1.5, 1)) / 0.3
assert abs(slope_empty) < 1e-9          # beyond the end point: CO fills V
assert lowest(-1.2, -1.4) == ('O', 'V')
assert abs(gamma(('O', 'V'), -0.3, -1) - gamma_stoich) < 1e-9
assert abs(gamma(('O', 'O'), -0.7, -1, 4)
           - gamma(('O', 'O'), -0.7, -1, 40)) < 1e-9


def pair_slope(a, b):
    def root(m):
        return brentq(lambda c: gamma(a, m, c) - gamma(b, m, c), -30, 30)
    return (root(-0.4) - root(-0.8)) / 0.4


for a, b in itertools.combinations(phases, 2):
    d_co = b.count('CO') - a.count('CO')
    if d_co:
        expected = -(b.count('O') - a.count('O')) / d_co
        assert abs(pair_slope(a, b) - expected) < 1e-8
slope_two_for_one = pair_slope(('O', 'V'), ('CO', 'CO'))


# --- ideal gases: mu = kT ln(p / P), P from explicit rotational levels ------
def gas_P(mass, inertia, first_j, step, waves, g_el):
    B = sc.hbar**2 / (2 * inertia)
    j = np.arange(first_j, 400, step)
    q_rot = np.sum((2 * j + 1) * np.exp(-B * j * (j + 1) / (sc.k * T)))
    assert abs(q_rot * step * B / (sc.k * T) - 1) < 0.01
    x = sc.h * sc.c * 100 * np.array(waves) / (sc.k * T)
    q_vib = np.prod(1 / (1 - np.exp(-x)))
    q_tr = (2 * np.pi * mass * sc.k * T / sc.h**2)**1.5
    return sc.k * T * q_tr * q_rot * q_vib * g_el / torr


r_o2, r_co, r_co2 = 0.12e-9, 0.11e-9, 0.12e-9
P_o2 = gas_P(32 * amu, 8 * amu * r_o2**2, 1, 2, [1600], 3)
P_co = gas_P(28 * amu, 12 * 16 / 28 * amu * r_co**2, 0, 1, [2200], 1)
P_co2 = gas_P(44 * amu, 32 * amu * r_co2**2, 0, 2,
              [1300, 700, 700, 2300], 1)


def mu_O(p):
    return 0.5 * kT * np.log(p / P_o2)


def mu_CO(p):
    return kT * np.log(p / P_co)


def p_co_line(p):
    return P_co * np.sqrt(p / P_o2) * np.exp(D_cus / kT)


p_list = [0.01, 1.0]
for p in p_list:
    found = np.exp(brentq(lambda lp: gamma(('O', 'O'), mu_O(p),
                   mu_CO(np.exp(lp))) - gamma(('O', 'CO'), mu_O(p),
                   mu_CO(np.exp(lp))), -40, 40))
    assert abs(found / p_co_line(p) - 1) < 1e-8
p_end = P_o2 * np.exp(2 * bind[1]['O'] / kT)
assert lowest(mu_O(2 * p_end), -3.0) == ('O', 'O')
assert lowest(mu_O(0.5 * p_end), -3.0) == ('O', 'V')

# --- row of cus sites at finite temperature: all states of an 8-site ring ---
ring = np.array(list(itertools.product([0, 1, 2], repeat=8)))  # V, O, CO
frac_o, frac_c = (ring == 1).mean(1), (ring == 2).mean(1)
w_oo, w_cc, w_oc = 0.05, 0.10, 0.05     # neighbour repulsions, eV


def coverages(mu_o, mu_co, on=1.0):
    w = on * np.array([[0, 0, 0], [0, w_oo, w_oc], [0, w_oc, w_cc]])
    # single-site energies chosen so that full rows have the energies in bind
    site = np.array([0, bind[1]['O'] - w[1, 1] - mu_o,
                     bind[1]['CO'] - w[2, 2] - mu_co])
    en = site[ring].sum(1) + w[ring, np.roll(ring, 1, axis=1)].sum(1)
    wt = np.exp(-(en - en.min()) / kT)
    wt /= wt.sum()
    return wt @ frac_o, wt @ frac_c


def share_locus(mu_o, share, on=1.0):
    def f(mu_co):
        o, c = coverages(mu_o, mu_co, on)
        return c / (o + c) - share
    return brentq(f, mu_o + D_cus - 0.6, mu_o + D_cus + 0.6)


m_low, m_high = mu_O(p_list[0]), mu_O(p_list[1])
half_low, half_high = share_locus(m_low, 0.5), share_locus(m_high, 0.5)
ring_slope = (half_high - half_low) / (m_high - m_low)
ring_shift = half_high - m_high - D_cus
assert abs(ring_slope - 1) < 0.03 and abs(ring_shift) < 0.005
width_free = share_locus(m_high, 0.9, 0) - share_locus(m_high, 0.1, 0)
width_int = share_locus(m_high, 0.9) - share_locus(m_high, 0.1)
assert abs(width_free - 2 * kT * np.log(9)) < 1e-6
ring_vac = 1 - sum(coverages(m_high, half_high))


# --- neglected vibrations of the adsorbates (thermal part) ------------------
def vib_free(waves, temp):
    x = sc.h * sc.c * 100 * np.array(waves) / (sc.k * temp)
    levels = np.exp(-np.outer(x, np.arange(2000))).sum(1)
    closed = np.log(-np.expm1(-x)).sum()
    assert abs(closed + np.log(levels).sum()) < 1e-9
    return sc.k * temp / eV * closed


waves_o, waves_co = [600, 400, 400], [2000, 400, 300, 300, 100, 100]
vib = {t: vib_free(waves_co, t) - vib_free(waves_o, t) for t in (300.0, T)}

# --- neglected surface reaction: mean-field rate equations ------------------
barrier = 0.9                           # eV, O + CO -> CO2 on cus neighbours
react = 2 * sc.k * T / sc.h * np.exp(-barrier / kT)  # two neighbours per site


def hit(mass):                          # impacts per cell, second and Torr
    return torr * area * 1e-18 / np.sqrt(2 * np.pi * mass * amu * sc.k * T)


k_o2, k_co = hit(32), hit(28)           # sticking coefficient one
des_o = k_o2 * P_o2 * np.exp(2 * bind[1]['O'] / kT)   # detailed balance
des_co = k_co * P_co * np.exp(bind[1]['CO'] / kT)


def kinetic_line(p, R):
    """CO pressure and vacancy coverage at equal O and CO coverage."""
    s = np.sqrt((2 * des_o + R) / (2 * k_o2 * p))
    theta = 1 / (2 + s)
    return (des_co + R * theta) / (k_co * s), s * theta


kin = []
for p in p_list:
    assert abs(kinetic_line(p, 0.0)[0] / p_co_line(p) - 1) < 1e-8
    pc, vac = kinetic_line(p, react)

    def rates(t, y):
        o, c = y
        v = 1 - o - c
        r = react * o * c
        return [2 * k_o2 * p * v * v - 2 * des_o * o * o - r,
                k_co * pc * v - des_co * c - r]
    end = solve_ivp(rates, (0, 1.0), [0.0, 0.0], method='BDF',
                    rtol=1e-8, atol=1e-11).y[:, -1]
    assert abs(end[0] - end[1]) < 1e-4 and abs(1 - end.sum() - vac) < 1e-4
    kin.append((pc, vac))
kin_slope = (mu_CO(kin[1][0]) - mu_CO(kin[0][0])) / (m_high - m_low)
kin_shift = mu_CO(kin[1][0]) - mu_CO(p_co_line(1.0))

# --- other neglected effects at O2 = 1 Torr ---------------------------------
pc1 = p_co_line(1.0)
excl_vol = 4e-5                         # m^3/mol, rough size for CO gas
nonideal = pc1 * torr * excl_vol / sc.N_A / eV
e_co2, p_co2 = -2.9, 1.0                # eV for CO + 1/2 O2 -> CO2; Torr
mu_co2 = kT * np.log(p_co2 / P_co2)
drive = e_co2 + mu_co2 - mu_CO(pc1) - m_high
reduction = -g_bulk + 2 * (e_co2 + mu_co2 - mu_CO(pc1))
o2_loss = -g_bulk + 2 * m_high
assert drive < 0 and o2_loss > 0

print(f"T = {T:.0f} K, kT = {kT:.5f} eV, cell area = {area:.4f} nm^2")
print(f"bridge binding: O {bind[0]['O']:.1f}, CO {bind[0]['CO']:.1f} eV")
print(f"cus binding: O {bind[1]['O']:.1f}, CO {bind[1]['CO']:.1f} eV")
print(f"bulk formation energy = {g_bulk:.1f} eV per RuO2")
print(f"stoichiometric surface energy = {gamma_stoich:.1f} eV/nm^2")
print(f"D cus = {D_cus:.2f} eV, D bridge = {D_br:.2f} eV")
print(f"hidden double exchange: D = {(D_cus + D_br) / 2:.2f} eV")
print(f"slope, cus exchange = {slope_cus:.6f}")
print(f"slope, bridge exchange = {slope_br:.6f}")
print(f"slope, CO onto empty cus = {abs(slope_empty):.6f}")
print(f"slope, one O for two CO = {slope_two_for_one:.6f}")
print(f"gas bond lengths O2, CO, CO2 = {r_o2*1e9:.2f}, "
      f"{r_co*1e9:.2f}, {r_co2*1e9:.2f} nm")
print(f"P_O2(T) = {P_o2:.4e} Torr, P_CO(T) = {P_co:.4e} Torr")
for p in p_list:
    print(f"O2 {p:g} Torr: mu_O = {mu_O(p):.4f} eV, "
          f"mu_CO = {mu_CO(p_co_line(p)):.4f} eV")
    print(f"  boundary CO pressure = {p_co_line(p):.2f} Torr")
print(f"CO pressure ratio = {p_co_line(1.0) / p_co_line(0.01):.4f}")
print(f"gamma at boundary, O2 1 Torr = "
      f"{gamma(('O', 'O'), m_high, mu_CO(pc1)):.4f} eV/nm^2")
print(f"line ends at mu_O = {mu_O(p_end):.3f} eV, O2 = {p_end:.2e} Torr")
print(f"repulsions OO, COCO, OCO = {w_oo}, {w_cc}, {w_oc} eV")
print(f"ring: equal-coverage slope = {ring_slope:.5f}")
print(f"ring: shift at 1 Torr O2 = {ring_shift*1000:.3f} meV")
print(f"ring: vacancy coverage at 1 Torr O2 = {ring_vac:.2e}")
print(f"10-90% width, no interaction = {width_free:.4f} eV")
print(f"10-90% width, interacting = {width_int:.4f} eV")
print(f"adsorbed O modes = {waves_o} cm^-1")
print(f"adsorbed CO modes = {waves_co} cm^-1")
for t, v in vib.items():
    print(f"vibrational change of D at {t:.0f} K = {v:.4f} eV")
print(f"  CO pressure factor at {T:.0f} K = {np.exp(vib[T]/kT):.4f}")
print(f"gas excluded volume = {excl_vol*1e6:.0f} cm^3/mol")
print(f"gas non-ideality = {nonideal*1000:.4f} meV")
print(f"reaction barrier = {barrier:.1f} eV, R = {react:.3e} /s")
print(f"CO desorption = {des_co:.3e} /s, O pair = {des_o:.3e} /s")
print(f"impacts per Torr: O2 {k_o2:.3e}, CO {k_co:.3e} /s")
for p, (pc, vac) in zip(p_list, kin):
    print(f"reacting, O2 {p:g} Torr: CO = {pc:.4f} Torr, vacant {vac:.4f}")
print(f"reacting: slope = {kin_slope:.4f}, shift = {kin_shift:.4f} eV")
print(f"reacting: CO pressure factor = {kin[1][0] / pc1:.3e}")
print(f"CO + 1/2 O2 -> CO2 energy = {e_co2:.1f} eV, CO2 = {p_co2:g} Torr")
print(f"free energy of CO2 formation = {drive:.3f} eV")
print(f"RuO2 + 2CO -> Ru + 2CO2: {reduction:.3f} eV")
print(f"RuO2 -> Ru + O2: {o2_loss:.3f} eV")
print("checks complete")
```

Printed output:

```
T = 500 K, kT = 0.04309 eV, cell area = 0.1984 nm^2
bridge binding: O -2.4, CO -1.6 eV
cus binding: O -1.0, CO -1.3 eV
bulk formation energy = -3.2 eV per RuO2
stoichiometric surface energy = 7.0 eV/nm^2
D cus = -0.30 eV, D bridge = 0.80 eV
hidden double exchange: D = 0.25 eV
slope, cus exchange = 1.000000
slope, bridge exchange = 1.000000
slope, CO onto empty cus = 0.000000
slope, one O for two CO = 0.500000
gas bond lengths O2, CO, CO2 = 0.12, 0.11, 0.12 nm
P_O2(T) = 7.0963e+12 Torr, P_CO(T) = 2.7674e+12 Torr
O2 0.01 Torr: mu_O = -0.7367 eV, mu_CO = -1.0367 eV
  boundary CO pressure = 98.33 Torr
O2 1 Torr: mu_O = -0.6375 eV, mu_CO = -0.9375 eV
  boundary CO pressure = 983.30 Torr
CO pressure ratio = 10.0000
gamma at boundary, O2 1 Torr = 5.1728 eV/nm^2
line ends at mu_O = -1.000 eV, O2 = 4.92e-08 Torr
repulsions OO, COCO, OCO = 0.05, 0.1, 0.05 eV
ring: equal-coverage slope = 1.00216
ring: shift at 1 Torr O2 = -0.024 meV
ring: vacancy coverage at 1 Torr O2 = 3.54e-04
10-90% width, no interaction = 0.1893 eV
10-90% width, interacting = 0.2762 eV
adsorbed O modes = [600, 400, 400] cm^-1
adsorbed CO modes = [2000, 400, 300, 300, 100, 100] cm^-1
vibrational change of D at 300 K = -0.0583 eV
vibrational change of D at 500 K = -0.1420 eV
  CO pressure factor at 500 K = 0.0371
gas excluded volume = 40 cm^3/mol
gas non-ideality = 0.0543 meV
reaction barrier = 0.9 eV, R = 1.767e+04 /s
CO desorption = 1.285e+05 /s, O pair = 2.710e-02 /s
impacts per Torr: O2 5.510e+05, CO 5.890e+05 /s
reacting, O2 0.01 Torr: CO = 0.1795 Torr, vacant 0.3877
reacting, O2 1 Torr: CO = 1.8337 Torr, vacant 0.0595
reacting: slope = 1.0093, shift = -0.2708 eV
reacting: CO pressure factor = 1.865e-03
CO + 1/2 O2 -> CO2 energy = -2.9 eV, CO2 = 1 Torr
free energy of CO2 formation = -2.646 eV
RuO2 + 2CO -> Ru + 2CO2: -3.367 eV
RuO2 -> Ru + O2: 1.925 eV
checks complete
```
